# Why exchange coupling across an insulating barrier can strengthen on warming: verification in Python

```python
# Result under test: coherent exchange coupling J = (Omega_AP - Omega_P)/area
# across an insulating barrier obeys J(T)/J(0) -> x/sin(x) for a thick barrier
# at fixed x = pi*lam*kT, lam = 2 m D/(hbar^2 kappa); a metal has x/sinh(x).
# D: thickness (nm); barrier: its top above the Fermi level (eV), Fermi level = 0;
# kappa: decay constant at the Fermi level (1/nm); k_up, k_dn: Fermi wavevectors
# of the two spins in the ferromagnets (1/nm); H = hbar^2/(2m) in eV nm^2.
# J > 0 means ferromagnetic coupling.
import numpy as np
from scipy import constants as sc
from scipy.linalg import eigvalsh_tridiagonal

H = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18
KB = sc.k / sc.e
TO_NJ = sc.e * 1e18 * 1e9          # eV/nm^2 -> nJ/m^2
NODES, WEIGHTS = np.polynomial.legendre.leggauss(800)


def wavevector(energy, potential):
    return np.sqrt((energy - potential) / H + 0j)


def fermi_decay(barrier):
    return wavevector(0.0, barrier).imag


def fermi_integrand(D, barrier, k_up, k_dn, energy):
    """(r_up-r_dn)^2 exp(2ikD), multiplied by exp(2 kappa D)."""
    kb = wavevector(energy, barrier)
    ku = wavevector(energy, -H * k_up**2)
    kd = wavevector(energy, -H * k_dn**2)
    dr = (kb - ku) / (kb + ku) - (kb - kd) / (kb + kd)
    return dr**2 * np.exp(2j * kb * D + 2 * fermi_decay(barrier) * D)


def real_axis(D, barrier, k_up, k_dn, weight, top):
    """Quadrature over real perpendicular energy; result times exp(2 kappa D)."""
    marks = {-H * k_up**2, -H * k_dn**2, barrier, 0.0, top}
    edges = sorted(e for e in marks if e <= top)
    theta = (NODES + 1) * np.pi / 4
    total = 0.0
    for a, b in zip(edges[:-1], edges[1:]):
        energy = a + (b - a) * np.sin(theta)**2
        step = WEIGHTS * np.pi / 4 * (b - a) * np.sin(2 * theta)
        s = fermi_integrand(D, barrier, k_up, k_dn, energy)
        total += np.sum(step * weight(energy) * s.imag)
    return total / (4 * np.pi**2 * H)


def cold(D, barrier, k_up, k_dn):
    return real_axis(D, barrier, k_up, k_dn, lambda e: -e, 0.0)


def warm(D, barrier, k_up, k_dn, kT):
    return real_axis(D, barrier, k_up, k_dn,
                     lambda e: kT * np.logaddexp(0, -e / kT),
                     max(barrier, 0.0) + 40 * kT)


def cold_absolute(D, barrier, k_up, k_dn):
    return cold(D, barrier, k_up, k_dn) * np.exp(-2 * fermi_decay(barrier) * D)


def imaginary_axis(D, barrier, k_up, k_dn, kT, mass=1.0, full=False):
    """Imaginary-frequency sum (integral if kT = 0), times exp(2 kappa D).
    mass: barrier mass / free mass; full: keep all multiple reflections."""
    kf = np.sqrt(mass * barrier / H)
    span = 20 / D
    kap = kf + span * (NODES + 1) / 2
    eps = H * (kap**2 - kf**2)                 # in-plane kinetic energy
    d_eps = 2 * H * kap * WEIGHTS * span / 2
    w_max = 2 * H * (kf + span)**2 / mass
    if kT > 0:
        n = np.arange(int(w_max / (2 * np.pi * kT)) + 1)
        omega = (2 * n + 1) * np.pi * kT
        wt = np.full(len(n), 2 * kT)
    else:
        t = (NODES + 1) / 2
        omega = w_max * t**2
        wt = w_max * t * WEIGHTS / np.pi
    energy = 1j * omega[:, None]
    kb = np.sqrt((mass * (energy - barrier) - eps) / H)
    ku = np.sqrt((energy - eps) / H + k_up**2)
    kd = np.sqrt((energy - eps) / H + k_dn**2)
    ru = (kb / mass - ku) / (kb / mass + ku)
    rd = (kb / mass - kd) / (kb / mass + kd)
    if full:
        trip = np.exp(2j * kb * D)
        s = (2 * np.log1p(-ru * rd * trip) - np.log1p(-ru**2 * trip)
             - np.log1p(-rd**2 * trip)) * np.exp(2 * kf * D)
    else:
        s = (ru - rd)**2 * np.exp(2j * kb * D + 2 * kf * D)
    return -np.sum(wt * (s.real @ d_eps)) / (4 * np.pi * H)


# ---- interference formula against diagonalization of finite chains ----
SITE_UP, SITE_DN, SITE_BAR, N_BAR, N_LEAD = 0.0, 0.8, 2.5, 6, 400


def chain_levels(left, right):
    diag = np.r_[np.full(N_LEAD, left), np.full(N_BAR, SITE_BAR),
                 np.full(N_LEAD, right)]
    return eigvalsh_tridiagonal(diag, -np.ones(len(diag) - 1))


def chain_formula(kT):
    energy = 1j * (2 * np.arange(4000) + 1) * np.pi * kT

    def decaying(site):
        c = site - energy
        root = np.sqrt(c**2 - 4)
        z1, z2 = (c - root) / 2, (c + root) / 2
        return np.where(abs(z1) < abs(z2), z1, z2)
    zb = decaying(SITE_BAR)

    def reflect(site):
        zm = decaying(site)
        return (1 / zm - 1 / zb) / (zb - 1 / zm)
    ru, rd = reflect(SITE_UP), reflect(SITE_DN)
    trip = zb**(2 * (N_BAR + 1))
    logs = (2 * np.log1p(-ru * rd * trip) - np.log1p(-ru**2 * trip)
            - np.log1p(-rd**2 * trip))
    return -2 * kT * np.sum(logs.real)


levels = [chain_levels(SITE_UP, SITE_DN), chain_levels(SITE_UP, SITE_UP),
          chain_levels(SITE_DN, SITE_DN)]
chain = []
for kT in (0.02, 0.04):
    om = [-kT * np.sum(np.logaddexp(0, -lev / kT)) for lev in levels]
    direct = 2 * om[0] - om[1] - om[2]
    formula = chain_formula(kT)
    assert abs(direct / formula - 1) < 1e-3    # rounding in sums of 806 levels
    chain.append((kT, direct, formula))
assert abs(chain[1][1]) > abs(chain[0][1])
print("Chain test, energies in units of the hopping:")
for kT, direct, formula in chain:
    print(f"  kT={kT:.2f}: J diagonalized {direct:.5e}, formula {formula:.5e}")

# ---- worked example with illustrative parameters ----
# The sign of J and its thermal trend depend on the chosen wavevectors. With the
# common free-electron values for iron, k_up=10.9 and k_dn=4.2 1/nm, the same
# barrier gives J(0) of about -104 nJ/m^2, which weakens by 1.4 % at 300 K.
D, PHI, KU, KD, TEMP = 1.0, 1.0, 11.0, 8.0, 300.0
kT = KB * TEMP
kappa = fermi_decay(PHI)
lam = D / (H * kappa)
x = np.pi * lam * kT
damp = np.exp(-2 * kappa * D)
J0 = cold(D, PHI, KU, KD)
JT = warm(D, PHI, KU, KD, kT)
assert abs(imaginary_axis(D, PHI, KU, KD, kT) / JT - 1) < 1e-5
assert abs(imaginary_axis(D, PHI, KU, KD, 0) / J0 - 1) < 1e-4
assert JT > J0 > 0
print(f"Inputs: D={D} nm, barrier={PHI} eV, T={TEMP:.0f} K, "
      f"k_up={KU}, k_dn={KD} 1/nm")
print(f"Exchange splitting: {H*(KU**2-KD**2):.3f} eV; kT: {kT:.5f} eV")
print(f"kappa: {kappa:.4f} 1/nm; lambda: {lam:.4f} 1/eV; x: {x:.4f}")
print(f"exp(-2 kappa D): {damp:.3e}; exp(-barrier/kT): {np.exp(-PHI/kT):.3e}")
print(f"J(0): {J0*damp*TO_NJ:.4f} nJ/m^2; J(300 K): {JT*damp*TO_NJ:.4f} nJ/m^2")


def closed_form(thick):
    top = 8 * kappa**3 * (KU - KD)**2 * (KU + KD) * (KU * KD - kappa**2)
    bottom = (KU**2 + kappa**2)**2 * (KD**2 + kappa**2)**2
    return H * kappa**2 / (4 * np.pi**2 * thick**2) * top / bottom


print(f"Thick-barrier formula for J(0): {closed_form(D)*damp*TO_NJ:.4f} nJ/m^2")

# share of electrons lifted above, and of states emptied below, the Fermi level
gain = real_axis(D, PHI, KU, KD,
                 lambda e: kT * np.logaddexp(0, -np.maximum(e, 0) / kT),
                 PHI + 40 * kT)
loss = real_axis(D, PHI, KU, KD,
                 lambda e: kT * (np.log(2) - np.logaddexp(0, e / kT)), 0.0)
assert gain > loss > 0
assert abs((gain - loss) / (JT - J0) - 1) < 1e-6
print(f"Gain above Fermi level: {100*gain/J0:.3f} % of J(0); "
      f"loss below: {100*loss/J0:.3f} %")

print("Temperature at D=1 nm: T, x, J(T)/J(0), x/sin x")
for temp in (100, 200, 300, 400):
    xt = np.pi * lam * KB * temp
    ratio = warm(D, PHI, KU, KD, KB * temp) / J0
    print(f"  {temp} K  {xt:.4f}  {ratio:.5f}  {xt/np.sin(xt):.5f}")
print("Thickness at 300 K: D, J(0), x, J(T)/J(0), x/sin x")
for thick in (0.6, 1.0, 2.0):
    xt = np.pi * thick * kT / (H * kappa)
    ratio = warm(thick, PHI, KU, KD, kT) / cold(thick, PHI, KU, KD)
    j_abs = cold_absolute(thick, PHI, KU, KD) * TO_NJ
    print(f"  {thick} nm  {j_abs:.3e} nJ/m^2  {xt:.4f}  {ratio:.5f}"
          f"  {xt/np.sin(xt):.5f}")

# ---- exact low-temperature term and a case that weakens ----
kT_low = KB * 100
s_fermi = fermi_integrand(D, PHI, KU, KD, 0.0).imag
predicted = s_fermi * np.pi**2 / 6 * kT_low**2 / (4 * np.pi**2 * H)
actual = warm(D, PHI, KU, KD, kT_low) - J0
assert abs(actual / predicted - 1) < 0.02      # next term is of order T^4
print(f"Rise at 100 K: computed {100*actual/J0:.4f} %, "
      f"T^2 term {100*predicted/J0:.4f} %")
PHI_C, KD_C = 1.3, 4.0
J0_c = cold(D, PHI_C, KU, KD_C)
JT_c = warm(D, PHI_C, KU, KD_C, kT)
s_c = fermi_integrand(D, PHI_C, KU, KD_C, 0.0).imag
assert s_c * J0_c < 0 and abs(JT_c) < abs(J0_c)
damp_c = np.exp(-2 * fermi_decay(PHI_C) * D)
print(f"Counterexample (barrier {PHI_C} eV, k_dn {KD_C} 1/nm): "
      f"J(0)={J0_c*damp_c*TO_NJ:.4f} nJ/m^2,")
print(f"  Fermi-level integrand {s_c*damp_c:.3e}, "
      f"J(300 K)/J(0)={JT_c/J0_c:.5f}")

# ---- thick-barrier limit at fixed x ----
thick_list = (40.0, 80.0, 160.0)
cold_list = [cold(d, PHI, KU, KD) for d in thick_list]
assert abs(cold_list[-1] / closed_form(thick_list[-1]) - 1) < 0.02
print("Limit test: x, J(T)/J(0) at D=40, 80, 160 nm, x/sin x")
for xt in (1.0, 2.0, 4.0):
    target = xt / np.sin(xt)
    ratios = [imaginary_axis(d, PHI, KU, KD, xt * H * kappa / (np.pi * d)) / j
              for d, j in zip(thick_list, cold_list)]
    errors = [abs(r / target - 1) for r in ratios]
    assert errors[1] < 0.75 * errors[0] and errors[2] < 0.75 * errors[1]
    assert errors[2] < 0.03
    print(f"  {xt:.0f}  " + "  ".join(f"{r:.4f}" for r in ratios)
          + f"  {target:.4f}")
at_pole = imaginary_axis(40.0, PHI, KU, KD, H * kappa / 40.0) / cold_list[0]
assert np.isfinite(at_pole)
print(f"At x=pi, D=40 nm the ratio is finite: {at_pole:.2f}")

# ---- metal spacer ----
K_METAL, D_METAL, X_METAL = 10.0, 40.0, 1.0
v_metal = -H * K_METAL**2
kT_metal = X_METAL * H * K_METAL / (np.pi * D_METAL)
pair = (D_METAL, D_METAL + np.pi / (4 * K_METAL))   # a quarter period apart
env_cold = np.hypot(*[cold(d, v_metal, KU, KD) for d in pair])
env_warm = np.hypot(*[warm(d, v_metal, KU, KD, kT_metal) for d in pair])
sinh_law = X_METAL / np.sinh(X_METAL)
assert abs(env_warm / env_cold / sinh_law - 1) < 0.02
print(f"Metal, k_F={K_METAL} 1/nm, D={D_METAL:.0f} nm, x=1: envelope ratio "
      f"{env_warm/env_cold:.4f}, x/sinh x {sinh_law:.4f}")
x_m = np.pi * D * kT / (H * K_METAL)
print(f"Metal at 1 nm, 300 K: x={x_m:.4f}, x/sinh x={x_m/np.sinh(x_m):.5f}")

# ---- neglected effects for the example ----
base = J0 * damp


def change(thick, barrier, ku, kd):
    return 100 * (cold_absolute(thick, barrier, ku, kd) / base - 1)


MAG_LOSS, BAR_DROP, EXPANSION, MASS = 0.02, 0.010, 0.003, 0.4
half = MAG_LOSS * (KU**2 - KD**2) / 2
mag = change(D, PHI, np.sqrt(KU**2 - half), np.sqrt(KD**2 + half))
shift = -np.pi**2 / 6 * kT**2 * (1 / KU + 1 / KD) / (2 * H * (KU + KD))
mu_change = change(D, PHI - shift, np.sqrt(KU**2 + shift / H),
                   np.sqrt(KD**2 + shift / H))
print(f"Thermal factor alone, 300 K: {100*(JT/J0-1):+.3f} %")
print(f"Magnetization loss {100*MAG_LOSS:.0f} % (rough): {mag:+.3f} %")
print(f"Barrier lower by {1000*BAR_DROP:.0f} meV: "
      f"{change(D, PHI-BAR_DROP, KU, KD):+.3f} %")
print(f"Barrier thicker by {100*EXPANSION:.1f} % (rough): "
      f"{change(D*(1+EXPANSION), PHI, KU, KD):+.3f} %")
print(f"Fermi level shift {1000*shift:.4f} meV: {mu_change:+.4f} %")
full0 = imaginary_axis(D, PHI, KU, KD, 0, full=True)
weak0 = imaginary_axis(D, PHI, KU, KD, 0)
print(f"Multiple reflections change J(0) by {100*(full0/weak0-1):+.4f} %")
light0 = imaginary_axis(D, PHI, KU, KD, 0, mass=MASS)
lightT = imaginary_axis(D, PHI, KU, KD, kT, mass=MASS)
light_damp = np.exp(-2 * np.sqrt(MASS * PHI / H) * D)
print(f"Barrier mass {MASS}: J(0)={light0*light_damp*TO_NJ:.3f} nJ/m^2, "
      f"J(300 K)/J(0)={lightT/light0:.5f}")
print("every check passed")
```

It prints:

```
Chain test, energies in units of the hopping:
  kT=0.02: J diagonalized 1.16566e-06, formula 1.16566e-06
  kT=0.04: J diagonalized 1.24831e-06, formula 1.24831e-06
Inputs: D=1.0 nm, barrier=1.0 eV, T=300 K, k_up=11.0, k_dn=8.0 1/nm
Exchange splitting: 2.172 eV; kT: 0.02585 eV
kappa: 5.1232 1/nm; lambda: 5.1232 1/eV; x: 0.4161
exp(-2 kappa D): 3.549e-05; exp(-barrier/kT): 1.588e-17
J(0): 9.2011 nJ/m^2; J(300 K): 9.4724 nJ/m^2
Thick-barrier formula for J(0): 9.2646 nJ/m^2
Gain above Fermi level: 12.065 % of J(0); loss below: 9.116 %
Temperature at D=1 nm: T, x, J(T)/J(0), x/sin x
  100 K  0.1387  1.00323  1.00321
  200 K  0.2774  1.01300  1.01294
  300 K  0.4161  1.02949  1.02945
  400 K  0.5548  1.05305  1.05320
Thickness at 300 K: D, J(0), x, J(T)/J(0), x/sin x
  0.6 nm  -1.111e+03 nJ/m^2  0.2497  0.98545  1.01046
  1.0 nm  9.201e+00 nJ/m^2  0.4161  1.02949  1.02945
  2.0 nm  1.033e-04 nJ/m^2  0.8322  1.09895  1.12548
Rise at 100 K: computed 0.3234 %, T^2 term 0.3228 %
Counterexample (barrier 1.3 eV, k_dn 4.0 1/nm): J(0)=-46.1980 nJ/m^2,
  Fermi-level integrand 1.616e-06, J(300 K)/J(0)=0.99574
Limit test: x, J(T)/J(0) at D=40, 80, 160 nm, x/sin x
  1  1.1855  1.1870  1.1877  1.1884
  2  2.1833  2.1914  2.1954  2.1995
  4  -5.6701  -5.4608  -5.3697  -5.2854
At x=pi, D=40 nm the ratio is finite: 14.75
Metal, k_F=10.0 1/nm, D=40 nm, x=1: envelope ratio 0.8508, x/sinh x 0.8509
Metal at 1 nm, 300 K: x=0.2132, x/sinh x=0.99247
Thermal factor alone, 300 K: +2.949 %
Magnetization loss 2 % (rough): -3.482 %
Barrier lower by 10 meV: +5.798 %
Barrier thicker by 0.3 % (rough): -3.141 %
Fermi level shift -0.1639 meV: -0.0952 %
Multiple reflections change J(0) by -0.0027 %
Barrier mass 0.4: J(0)=-653.088 nJ/m^2, J(300 K)/J(0)=0.99600
every check passed
```
